# Two-Dimensional Coulomb Kernel at a Semiconductor Interface under a Metal Gate: verification in Python

```python
"""Static Coulomb kernel at a semiconductor/dielectric interface near a metal gate.

Result under test, for a charge +e on the interface z=0:
    U(q) = e / (eps0 * q * (ks + ko*coth(q*t)))
q: in-plane wave number (1/nm); t: dielectric thickness (nm);
ks, ko: relative permittivities of semiconductor (z>0) and dielectric (-t<z<0).
The ideal metal fills z<-t; in the ungated case the dielectric fills all of z<0.
Charges are in units of e, potentials in V,
so U is in V nm^2. Also tested: off-plane charges, real-space image series,
its tail, and screening by a thin channel with compressibility D (1/(eV nm^2)).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solveh_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0, j1, y0, y1, expit, ai_zeros

EPS0 = const.epsilon_0 / const.e * 1e-9              # e/(V nm)
HB2 = const.hbar**2 / const.m_e / const.e * 1e18     # hbar^2/m0, eV nm^2
H = 0.01                                             # grid step, nm

# Rough round parameters: silicon channel, hafnium-oxide dielectric
KS, KO, T_OX = 12.0, 20.0, 3.0
DENSITY, MASS, TEMP = 0.05, 0.2, 300.0               # 1/nm^2, m0, K
MASS_HEAVY = 0.9                                     # m0
KT = const.k * TEMP / const.e


def kernel(q, t=T_OX, ko=KO):
    return 1 / (EPS0 * q * (KS + ko / np.tanh(q * t)))


def kernel_ungated(q):
    return 1 / (EPS0 * q * (KS + KO))


def green_semiconductor(q, z, zs, t, ko):
    c = ko / np.tanh(q * t)
    refl = (KS - c) / (KS + c)
    return (np.exp(-q * abs(z - zs)) + refl * np.exp(-q * (z + zs))) / (2 * EPS0 * KS * q)


def dielectric_charge(q, d, z, t=T_OX, ko=KO):
    return kernel(q, t, ko) * np.exp(-q * z) * np.sinh(q * (t - d)) / np.sinh(q * t)


def screened(bare, compress):
    return bare / (1 + compress * bare)


def solve_stack(q, layers, source, sheet=0.0, depth=120.0):
    """Finite-volume Poisson solution; layers = (thickness, eps, 1/screening length)
    from gate to interface. Both outer ends are grounded."""
    parts = [(round(a / H), e, k) for a, e, k in layers] + [(round(depth / H), KS, 0.0)]
    eps = np.concatenate([np.full(n, e) for n, e, k in parts])
    k2 = np.concatenate([np.full(n, q * q + k * k) for n, e, k in parts])
    n_gate = sum(p[0] for p in parts[:-1])
    z = (np.arange(1, len(eps)) - n_gate) * H
    diag = (eps[:-1] + eps[1:]) / H + H / 2 * (eps[:-1] * k2[:-1] + eps[1:] * k2[1:])
    diag[n_gate - 1] += sheet / EPS0
    band = np.zeros((2, len(diag)))
    band[0, 1:] = -eps[1:-1] / H
    band[1] = diag
    return z, solveh_banded(band, source(z) / EPS0)


def plane(z0):
    return lambda z: (np.abs(z - z0) < H / 2).astype(float)


def value_at(z, phi, z0):
    return phi[np.argmin(np.abs(z - z0))]


# Poisson solution against the kernel and its off-plane forms
worst = 0.0
for ko in (4.0, 20.0):
    for t in (1.0, 3.0):
        for q in (0.1, 0.4, 1.5):
            for zs in (0.0, 1.2, -0.4):
                z, phi = solve_stack(q, [(t, ko, 0.0)], plane(zs))
                for zo in (0.0, 0.7, 2.0):
                    if zs < 0:
                        formula = dielectric_charge(q, -zs, zo, t, ko)
                    else:
                        formula = green_semiconductor(q, zo, zs, t, ko)
                    worst = max(worst, abs(value_at(z, phi, zo) / formula - 1))
                if zs == 0:
                    worst = max(worst, abs(value_at(z, phi, 0.0) / kernel(q, t, ko) - 1))
assert worst < 3e-4      # grid error is of order (q*H)^2

# Small-q expansion, symbolically
qs, ts, es, eo = sp.symbols("q t k_s k_o", positive=True)
small_q = sp.series(sp.tanh(qs * ts) / (qs * (es * sp.tanh(qs * ts) + eo)), qs, 0, 2).removeO()
assert sp.simplify(small_q - (ts / eo - es * ts**2 * qs / eo**2)) == 0
assert abs(kernel(20.0) / kernel_ungated(20.0) - 1) < 1e-10


# Real space: image series against quadrature of the kernel
def image_series(r, t=T_OX, ko=KO):
    lam = (KS - ko) / (KS + ko)
    n = np.arange(1, 200)
    images = np.sum(lam**(n - 1.0) / np.sqrt(r * r + 4 * n * n * t * t))
    return (1 / r - (1 - lam) * images) / (2 * np.pi * EPS0 * (KS + ko))


weber = quad(lambda q: j0(3 * q) * np.exp(-0.5 * q), 0, 80, limit=1000)[0]
assert abs(weber - 1 / np.sqrt(9.25)) < 1e-8
series_error = 0.0
for ko in (4.0, 20.0):
    for r in (1.0, 3.0, 10.0):
        # the large-q constant is removed and restored through its 1/r transform
        rest = quad(lambda q: j0(q * r) * (np.tanh(q * T_OX) / (KS * np.tanh(q * T_OX) + ko)
                                           - 1 / (KS + ko)), 0, 8, limit=500, epsabs=1e-13)[0]
        direct = (rest + 1 / ((KS + ko) * r)) / (2 * np.pi * EPS0)
        series_error = max(series_error, abs(image_series(r, ko=ko) / direct - 1))
assert series_error < 1e-6


def tail(r):
    return KS * T_OX**2 / (2 * np.pi * EPS0 * KO**2 * r**3)


assert abs(image_series(200.0) / tail(200.0) - 1) < 2e-3   # next order is (t/r)^2

# Compressibility and finite-q polarization of one parabolic subband
D0 = 4 * MASS / (2 * np.pi * HB2)                   # two spins, two valleys
D_T = D0 * (1 - np.exp(-DENSITY / (D0 * KT)))
MU = KT * np.log(np.expm1(DENSITY / (D0 * KT)))


def density_of(mu):
    return D0 * quad(lambda e: expit((mu - e) / KT), 0, 2, epsabs=1e-13, limit=200)[0]


assert abs(density_of(MU) / DENSITY - 1) < 1e-7
slope = (density_of(MU + 1e-4) - density_of(MU - 1e-4)) / 2e-4
assert abs(slope / D_T - 1) < 1e-4


def polarization(q):
    return D0 * quad(lambda u: np.sin(u) * expit(
        (MU - HB2 / (2 * MASS) * (q / 2 * np.sin(u))**2) / KT), 0, np.pi / 2)[0]


dk = 0.01
axis = (np.arange(-300, 300) + 0.5) * dk
kx, ky = np.meshgrid(axis, axis)
for q in (0.1, 0.4, 1.0):
    e_minus = HB2 / (2 * MASS) * ((kx - q / 2)**2 + ky**2)
    e_plus = HB2 / (2 * MASS) * ((kx + q / 2)**2 + ky**2)
    lindhard = 4 * dk**2 / (4 * np.pi**2) * np.sum(
        (expit((MU - e_minus) / KT) - expit((MU - e_plus) / KT)) / (e_plus - e_minus))
    assert abs(lindhard / polarization(q) - 1) < 1e-3

# Screening: a responding sheet placed inside the Poisson problem
for q in (0.1, 0.4):
    z, phi = solve_stack(q, [(T_OX, KO, 0.0)], plane(0.0), sheet=D_T)
    assert abs(value_at(z, phi, 0.0) / screened(kernel(q), D_T) - 1) < 1e-4

# Triangular well: lowest level and mean depth against diagonalization
FIELD_WELL = DENSITY / 2 / (EPS0 * KS)              # V/nm, half the channel charge
AIRY = -ai_zeros(3)[0]


def well_levels(mz):
    return AIRY * (HB2 / (2 * mz) * FIELD_WELL**2)**(1 / 3)


E_LOW = well_levels(MASS_HEAVY)
E_HIGH = well_levels(MASS)
DEPTH = 2 * E_LOW[0] / (3 * FIELD_WELL)
step = 0.02
zw = np.arange(1, 1200) * step
kin = HB2 / (2 * MASS_HEAVY * step**2)
ev, vec = eigh_tridiagonal(2 * kin + FIELD_WELL * zw, np.full(len(zw) - 1, -kin),
                           select="i", select_range=(0, 0))
assert abs(ev[0] / E_LOW[0] - 1) < 1e-3
assert abs(np.sum(vec[:, 0]**2 * zw) / DEPTH - 1) < 1e-3

# Occupation of several subbands, silicon masses
levels = np.concatenate([E_LOW, E_HIGH])
dos = np.concatenate([np.full(3, D0),
                      np.full(3, 8 * np.sqrt(MASS * MASS_HEAVY) / (2 * np.pi * HB2))])


def occupations(mu):
    return dos * KT * np.logaddexp(0, (mu - levels) / KT)


mu_many = brentq(lambda m: occupations(m).sum() - DENSITY, -1, 1)
upper_share = 1 - occupations(mu_many)[0] / DENSITY
D_many = np.sum(dos * expit((mu_many - levels) / KT))

# Channel of finite depth: profile b^3 z^2 exp(-b z)/2 with the lowest level's mean depth
B = 3 / DEPTH


def profile(z):
    zp = np.maximum(z, 0)
    return H * B**3 / 2 * zp**2 * np.exp(-B * zp)


for q in (0.1, 0.4):
    z, phi = solve_stack(q, [(T_OX, KO, 0.0)], plane(0.0))
    assert abs(np.sum(profile(z) * phi) / (kernel(q) * (B / (B + q))**3) - 1) < 2e-4


def stack_kernels(q, layers, shape, compress, depth=120.0):
    """Bare and screened potential of an interface charge, averaged over the channel."""
    z, phi = solve_stack(q, layers, plane(0.0), depth=depth)
    trap = np.sum(shape(z) * phi)
    z, phi = solve_stack(q, layers, shape, depth=depth)
    own = np.sum(shape(z) * phi)
    return trap, trap / (1 + compress * own)


# Born phase of the s wave against a radial Schroedinger solution, weak Gaussian
k_t, u0, r_end = 0.4, 0.002, 8.0
sol = solve_ivp(lambda r, y: [y[1], -y[1] / r - (k_t**2 - u0 * np.exp(-r * r)) * y[0]],
                (1e-6, r_end), [1.0, 0.0], rtol=1e-10, atol=1e-13, method="DOP853")
f, df = sol.y[:, -1]
x = k_t * r_end
phase = np.arctan((df * j0(x) + k_t * j1(x) * f) / (df * y0(x) + k_t * y1(x) * f))
angles = (np.arange(400) + 0.5) * np.pi / 400
q_ang = 2 * k_t * np.sin(angles / 2)
born = -np.mean(np.pi * u0 * np.exp(-q_ang**2 / 4)) / 4
assert abs(phase / born - 1) < 0.01      # second Born order is left out

K_F = np.sqrt(np.pi * DENSITY)
q_shell = 2 * K_F * np.sin(angles / 2)
born_size = MASS / (2 * HB2) * np.mean(screened(kernel(q_shell), D_T))

# Field and tunnelling, with a rough barrier of 1.5 eV and mass of 0.2 m0
BARRIER, MASS_TUNNEL = 1.5, 0.2
FIELD_OX = DENSITY / (EPS0 * KO)
wkb = 2 * quad(lambda s: np.sqrt(2 * MASS_TUNNEL * (BARRIER - FIELD_OX * s) / HB2), 0, T_OX)[0]

print(f"ks = {KS:.0f}, ko = {KO:.0f}, t = {T_OX:.1f} nm, T = {TEMP:.0f} K")
print(f"density = {DENSITY*1e14:.1e} cm^-2, in-plane mass = {MASS} m0")
print(f"kT = {KT*1e3:.2f} meV; eps0 = {EPS0:.5f} e/(V nm)")
print(f"thermal wave number = {np.sqrt(2*MASS*KT/HB2):.3f} 1/nm")
print(f"Fermi wave number at T=0 = {K_F:.3f} 1/nm")
print(f"D0 = {D0:.3f}, D at 300 K = {D_T:.3f} 1/(eV nm^2)")
print(f"capacitor limit U(0) = {T_OX/(EPS0*KO):.3f} V nm^2")
print(f"largest relative error, Poisson test = {worst:.1e}")
print(f"largest relative error, image series = {series_error:.1e}")
for q in (0.1, 0.4):
    u, v = kernel(q), kernel_ungated(q)
    wu, wv = screened(u, D_T), screened(v, D_T)
    assert u / v < wu / wv < 1           # screening weakens the gate's effect
    print(f"-- q = {q} 1/nm: qt = {q*T_OX:.2f}, coth(qt) = {1/np.tanh(q*T_OX):.4f}")
    print(f"ks + ko coth(qt) = {KS+KO/np.tanh(q*T_OX):.3f}")
    print(f"bare U: gated {u:.4f}, ungated {v:.4f} V nm^2")
    print(f"bare ratio {u/v:.4f}, squared {(u/v)**2:.4f}")
    print(f"screened W: gated {wu:.4f}, ungated {wv:.4f} V nm^2")
    print(f"screened ratio {wu/wv:.4f}, squared {(wu/wv)**2:.4f}")
    print(f"bare, charge 1 nm inside dielectric: {dielectric_charge(q,1.0,0.0):.4f} V nm^2")
assert kernel(0.1) / kernel_ungated(0.1) < kernel(0.4) / kernel_ungated(0.4)
print("-- bare potential in the interface plane, mV")
for r in (1.0, 3.0, 10.0, 30.0):
    free = 1 / (2 * np.pi * EPS0 * (KS + KO) * r)
    print(f"r = {r:.0f} nm: gated {image_series(r)*1e3:.4f}, ungated {free*1e3:.4f}, "
          f"tail law {tail(r)*1e3:.4f}")

ideal = [(T_OX, KO, 0.0)]
low_k = [(0.6, 4.0, 0.0)]
metal = [(1.0, 1.0, 20.0)]
print("-- neglected effects: new/ideal kernel (bare, screened)")
print("low-k layer 0.6 nm, k = 4; metal screening length 0.05 nm")
print(f"mean depth of lowest subband = {DEPTH:.2f} nm; grounded plane at 40 nm")
for q in (0.1, 0.4):
    cases = [("low-k layer", ideal + low_k, plane(0.0), D_T, 120.0),
             ("metal penetration", metal + ideal, plane(0.0), D_T, 120.0),
             ("channel depth", ideal, profile, D_T, 120.0),
             ("finite-q polarization", ideal, plane(0.0), polarization(q), 120.0),
             ("grounded plane below", ideal, plane(0.0), D_T, 40.0),
             ("many-subband screening", ideal, plane(0.0), D_many, 120.0),
             ("first four together", metal + ideal + low_k, profile, polarization(q), 120.0)]
    for name, layers, shape, compress, depth in cases:
        b_new, s_new = stack_kernels(q, layers, shape, compress, depth)
        print(f"q = {q}: {name}: {b_new/kernel(q):.3f}, "
              f"{s_new/screened(kernel(q), D_T):.3f}")
print(f"share of electrons above lowest subband, triangular well = {upper_share:.2f}")
print(f"Born s-wave phase, ideal screened kernel = {born_size:.2f} rad")
print(f"dielectric field from channel charge = {FIELD_OX*10:.2f} MV/cm")
print(f"barrier {BARRIER} eV, mass {MASS_TUNNEL} m0: WKB transmission = {np.exp(-wkb):.1e}")
print("done: every assertion held")
```

Output:

```
ks = 12, ko = 20, t = 3.0 nm, T = 300 K
density = 5.0e+12 cm^-2, in-plane mass = 0.2 m0
kT = 25.85 meV; eps0 = 0.05526 e/(V nm)
thermal wave number = 0.368 1/nm
Fermi wave number at T=0 = 0.396 1/nm
D0 = 1.671, D at 300 K = 1.146 1/(eV nm^2)
capacitor limit U(0) = 2.714 V nm^2
largest relative error, Poisson test = 3.0e-05
largest relative error, image series = 1.6e-15
-- q = 0.1 1/nm: qt = 0.30, coth(qt) = 3.4327
ks + ko coth(qt) = 80.655
bare U: gated 2.2435, ungated 5.6547 V nm^2
bare ratio 0.3968, squared 0.1574
screened W: gated 0.6283, ungated 0.7561 V nm^2
screened ratio 0.8311, squared 0.6906
bare, charge 1 nm inside dielectric: 1.4833 V nm^2
-- q = 0.4 1/nm: qt = 1.20, coth(qt) = 1.1995
ks + ko coth(qt) = 35.991
bare U: gated 1.2569, ungated 1.4137 V nm^2
bare ratio 0.8891, squared 0.7905
screened W: gated 0.5151, ungated 0.5396 V nm^2
screened ratio 0.9546, squared 0.9112
bare, charge 1 nm inside dielectric: 0.7395 V nm^2
-- bare potential in the interface plane, mV
r = 1 nm: gated 73.5100, ungated 89.9978, tail law 777.5809
r = 3 nm: gated 15.1782, ungated 29.9993, tail law 28.7993
r = 10 nm: gated 0.8684, ungated 8.9998, tail law 0.7776
r = 30 nm: gated 0.0296, ungated 2.9999, tail law 0.0288
-- neglected effects: new/ideal kernel (bare, screened)
low-k layer 0.6 nm, k = 4; metal screening length 0.05 nm
mean depth of lowest subband = 1.62 nm; grounded plane at 40 nm
q = 0.1: low-k layer: 1.755, 1.137
q = 0.1: metal penetration: 1.247, 1.059
q = 0.1: channel depth: 0.854, 0.692
q = 0.1: finite-q polarization: 1.000, 1.003
q = 0.1: grounded plane below: 1.000, 1.000
q = 0.1: many-subband screening: 1.000, 0.783
q = 0.1: first four together: 1.657, 0.962
q = 0.4: low-k layer: 1.611, 1.184
q = 0.4: metal penetration: 1.070, 1.028
q = 0.4: channel depth: 0.556, 0.592
q = 0.4: finite-q polarization: 1.000, 1.039
q = 0.4: grounded plane below: 1.000, 1.000
q = 0.4: many-subband screening: 1.000, 0.815
q = 0.4: first four together: 0.913, 0.900
share of electrons above lowest subband, triangular well = 0.41
Born s-wave phase, ideal screened kernel = 0.63 rad
dielectric field from channel charge = 0.45 MV/cm
barrier 1.5 eV, mass 0.2 m0: WKB transmission = 7.2e-08
done: every assertion held
```
